**Strain contribution to the permittivity of ZnO along c**

For a long wave along c, or a film held laterally, strain raises the permittivity by $4\pi e_{33}^2/C_{33}$ in atomic units, where $e_{33}$ is the proper piezoelectric constant and $C_{33}$ the stiffness at fixed field. The program relaxes a model crystal of charges and bonds at finite voltage. It asserts that the responses of the laterally held and the free crystal agree with formulas whose constants come from separate finite strains. It also asserts that a wave of 1000 cells gives the laterally held response, not the clamped one. For ZnO it asserts that minimization over full strain tensors reproduces both closed formulas, and that inverting the coupled linear equations gives the open-circuit stiffness. With rough typical constants, the output shows a rise of 0.774, or 8.8 % of the clamped permittivity. For a crystal free to strain in all directions the rise is 2.220, or 25.2 %. The remaining lines give a film example and the sizes of neglected effects.

## Numerical verification

```python
"""Strain contribution to the static permittivity of ZnO along its c axis.

Result under test (atomic units):
  long wave along c, or film held laterally:  d_eps = 4 pi e33^2 / C33
  crystal free to strain in all directions:   d_eps = 4 pi [ e33^2/C33
      + 2 (e31 - e33 C13/C33)^2 / (C11 + C12 - 2 C13^2/C33) ]
e3j: proper piezoelectric constants; Cij: stiffness at fixed electric field.
Both include relaxation of the internal atomic coordinates.
The clamped permittivity is the one at fixed strain.
The ZnO inputs are rough typical sizes of measured constants.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad

eps0, q_e = const.epsilon_0, const.e


def strain_terms(e31, e33, c11_plus_c12, c13, c33):
    """Longitudinal and lateral parts of e C^-1 e, without the factor 4 pi."""
    longitudinal = e33**2 / c33
    lateral = 2 * (e31 - e33 * c13 / c33)**2 / (c11_plus_c12 - 2 * c13**2 / c33)
    return longitudinal, lateral


# ---------------------------------------------------------------------------
# Test crystal: point charges +Z and -Z joined by bonds, in atomic units.
# a: lateral period, c: period along the axis, w: height of +Z above -Z.
# ---------------------------------------------------------------------------
a_ref, c_ref, w_ref = 6.0, 5.0, 3.7
Z, k_vertical, k_slanted, k_lateral = 1.5, 0.10, 0.08, 0.03
area = np.sqrt(3) / 2 * a_ref**2
volume = area * c_ref
slanted_ref = np.sqrt(a_ref**2 / 3 + (c_ref - w_ref)**2)

a, c, w, volt = sp.symbols("a c w volt", positive=True)
slanted = sp.sqrt(a**2 / 3 + (c - w)**2)
enthalpy = (k_vertical * (w - w_ref)**2 / 2
            + 3 * k_slanted * (slanted - slanted_ref)**2 / 2
            + 3 * k_lateral * (a - a_ref)**2 / 2
            - Z * w / c * volt)
coords = (a, c, w)
gradient = sp.lambdify((a, c, w, volt), [sp.diff(enthalpy, x) for x in coords])
hessian = sp.lambdify((a, c, w, volt), sp.hessian(enthalpy, coords))


def relax(free, start, voltage):
    """Newton relaxation of the coordinates listed in free."""
    x = np.array(start, dtype=float)
    for _ in range(15):
        force = np.array(gradient(*x, voltage), dtype=float)[free]
        matrix = np.array(hessian(*x, voltage), dtype=float)[np.ix_(free, free)]
        x[free] -= np.linalg.solve(matrix, force)
    residual = np.array(gradient(*x, voltage), dtype=float)[free]
    assert np.max(np.abs(residual)) < 1e-12
    return x


def electrode_charge(x):
    return Z * x[2] / x[1]


reference = (a_ref, c_ref, w_ref)


def susceptibility(free, voltage=1e-4):
    """Finite-voltage response with the chosen coordinates relaxed."""
    plus = electrode_charge(relax(free, reference, voltage))
    minus = electrode_charge(relax(free, reference, -voltage))
    return (plus - minus) / (2 * voltage) * c_ref / area


chi_clamped = susceptibility([2])
chi_film = susceptibility([1, 2])
chi_free = susceptibility([0, 1, 2])

# Piezoelectric and elastic constants from finite strains at zero voltage.
step = 1e-4
stiffness = np.zeros((2, 2))
piezo = np.zeros(2)
for j in range(2):
    charges, stresses = [], []
    for sign in (1, -1):
        start = np.array(reference)
        start[j] *= 1 + sign * step
        x = relax([2], start, 0.0)
        charges.append(electrode_charge(x))
        slope = np.array(gradient(*x, 0.0), dtype=float)[:2]
        stresses.append(slope * np.array([a_ref, c_ref]) / volume)
    piezo[j] = (charges[0] - charges[1]) / (2 * step * area)
    stiffness[:, j] = (stresses[0] - stresses[1]) / (2 * step)

# The lateral variable strains two directions at once, hence the halves.
model_long, model_lat = strain_terms(piezo[0] / 2, piezo[1], stiffness[0, 0] / 2,
                                     stiffness[0, 1] / 2, stiffness[1, 1])
# Tolerances cover the finite-difference errors.
assert np.isclose(chi_film - chi_clamped, model_long, rtol=1e-4)
assert np.isclose(chi_free - chi_clamped, model_long + model_lat, rtol=1e-4)


def wave_susceptibility(cells):
    """Response to a field wave along c whose wavelength is this many cells."""
    q = 2 * np.pi / (cells * c_ref)
    gap = c_ref - w_ref
    k_up = 3 * k_slanted * (gap / slanted_ref)**2
    coupling = -(k_vertical * np.exp(1j * q * w_ref) + k_up * np.exp(-1j * q * gap))
    diagonal = k_vertical + k_up
    dynamical = np.array([[diagonal, coupling], [np.conj(coupling), diagonal]])
    charge = np.array([-Z, Z])
    return (charge @ np.linalg.solve(dynamical, charge)).real / volume


chi_wave = wave_susceptibility(1000)
# The remaining difference is of second order in the wavevector.
assert np.isclose(chi_wave, chi_film, rtol=1e-4)
assert chi_wave > 1.1 * chi_clamped

# ---------------------------------------------------------------------------
# ZnO: rough typical constants, SI inside the program.
# ---------------------------------------------------------------------------
e33, e31, e15 = 1.2, -0.6, -0.5                       # C/m^2
C11, C12, C13, C33, C44 = np.array([210, 120, 105, 210, 43]) * 1e9   # Pa
eps_clamped = 8.8

long_part, lat_part = strain_terms(e31, e33, C11 + C12, C13, C33)
d_long, d_lat = long_part / eps0, lat_part / eps0
d_free = d_long + d_lat
eps_long = eps_clamped + d_long

# Factor 4 pi expressed for e in uC/cm2 and C in GPa.
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
unit_factor = 4 * np.pi * (1e-2 / (q_e / bohr**2))**2 / (1e9 / (hartree / bohr**3))
assert np.isclose(unit_factor * (e33 * 100)**2 / (C33 / 1e9), d_long, rtol=1e-7)

# Full strain tensors, Voigt order xx yy zz yz xz xy.
C_full = np.zeros((6, 6))
C_full[:3, :3] = [[C11, C12, C13], [C12, C11, C13], [C13, C13, C33]]
C_full[3, 3] = C_full[4, 4] = C44
C_full[5, 5] = (C11 - C12) / 2
e_full = np.zeros((3, 6))
e_full[2, :3] = [e31, e31, e33]
e_full[0, 4] = e_full[1, 3] = e15
assert np.all(np.linalg.eigvalsh(C_full) > 0)


def wave_strain(direction, displacement):
    s = (np.outer(direction, displacement) + np.outer(displacement, direction)) / 2
    return np.array([s[0, 0], s[1, 1], s[2, 2], 2 * s[1, 2], 2 * s[0, 2], 2 * s[0, 1]])


def relaxed_gain(allowed):
    """Permittivity gain when strain is limited to the columns of allowed."""
    load = allowed.T @ e_full[2]
    return load @ np.linalg.solve(allowed.T @ C_full @ allowed, load) / eps0


axis = np.array([0.0, 0.0, 1.0])
wave_basis = np.column_stack([wave_strain(axis, u) for u in np.eye(3)])
assert np.isclose(relaxed_gain(wave_basis), d_long, rtol=1e-10)
assert np.isclose(relaxed_gain(np.eye(6)), d_free, rtol=1e-10)
assert 0.07 < d_long / eps_clamped < 0.12
assert d_free / eps_clamped > 0.2

# Open-circuit stiffness from inversion of the coupled linear equations.
# The field is scaled by 1e10 V/m to keep the matrix well conditioned.
scale = 1e10
coupled = np.array([[C33, -e33 * scale],
                    [e33 * scale, eps_clamped * eps0 * scale**2]])
C33_open = 1 / np.linalg.inv(coupled)[0, 0]
assert np.isclose(C33_open, C33 + e33**2 / (eps0 * eps_clamped), rtol=1e-10)
assert np.isclose(C33 / C33_open, eps_clamped / eps_long, rtol=1e-10)
coupling_squared = 1 - C33 / C33_open
d_wrong_stiffness = e33**2 / (C33_open * eps0)

# ---------------------------------------------------------------------------
# Film example and the sizes of neglected effects.
# ---------------------------------------------------------------------------
thickness, voltage, temperature = 1e-6, 10.0, 300.0
field = voltage / thickness
strain = e33 * field / C33
charge_clamped = eps0 * eps_clamped * field
charge_strain = eps0 * d_long * field

carriers = 1e19                                      # m^-3, compensated film
mobile_fraction = q_e * carriers * thickness / (eps0 * eps_long * field)
carriers_equal = charge_strain / (q_e * thickness)

# Substrate stretching and bending under the lateral force of the film.
substrate, biaxial = 500e-6, 180e9                   # m, Pa (silicon, rough)
nodes, weights = np.polynomial.legendre.leggauss(4)
shape = np.vstack([np.ones_like(nodes), nodes])
plate = biaxial * substrate / 2 * (shape * weights) @ shape.T
top = np.ones(2)
surface_compliance = top @ np.linalg.solve(plate, top)
assert np.isclose(surface_compliance, 4 / (biaxial * substrate), rtol=1e-10)
e_lateral = e31 - e33 * C13 / C33
d_substrate = 2 * e_lateral**2 * thickness * surface_compliance / eps0

# Heating or cooling by the field when no heat is exchanged.
pyro, heat_capacity = -1e-5, 2.8e6                   # C/(m^2 K), J/(m^3 K), rough
temperature_change = -pyro * temperature * field / heat_capacity
d_adiabatic = pyro * temperature_change / (eps0 * field)

density = 5600.0                                     # kg/m^3, rough
sound_speed = np.sqrt(C33_open / density)
quarter_wave = sound_speed / (4 * thickness)

gap_eV, mass = 3.4, 0.24                             # eV, electron masses, rough
tunnel_length = gap_eV / field
tunnel_exponent = 2 * quad(
    lambda s: np.sqrt(2 * mass * const.m_e * q_e * gap_eV * (1 - s)) / const.hbar,
    0, 1)[0] * tunnel_length

print("TEST CRYSTAL (permittivity contributions, no unit)")
print(f"cell clamped: {4*np.pi*chi_clamped:.4f}")
print(f"held laterally, relaxed: {4*np.pi*chi_film:.4f}")
print(f"held laterally, clamped + formula: {4*np.pi*(chi_clamped+model_long):.4f}")
print(f"free, relaxed: {4*np.pi*chi_free:.4f}")
print(f"free, clamped + formula: {4*np.pi*(chi_clamped+model_long+model_lat):.4f}")
print(f"wave of 10 cells: {4*np.pi*wave_susceptibility(10):.4f}")
print(f"wave of 1000 cells: {4*np.pi*chi_wave:.4f}")
print("ZNO INPUTS (rough)")
print(f"e33, e31, e15: {e33*100:.0f}, {e31*100:.0f}, {e15*100:.0f} uC/cm2")
print(f"C11, C12, C13: {C11/1e9:.0f}, {C12/1e9:.0f}, {C13/1e9:.0f} GPa")
print(f"C33, C44: {C33/1e9:.0f}, {C44/1e9:.0f} GPa")
print(f"clamped permittivity: {eps_clamped:.1f}")
print("ZNO RESULTS")
print(f"4 pi for e in uC/cm2, C in GPa: {unit_factor:.6f} GPa cm4/uC2")
print(f"rise, wave along c or held film: {d_long:.3f}")
print(f"same, share of clamped value: {100*d_long/eps_clamped:.1f} %")
print(f"longitudinal permittivity: {eps_long:.2f}")
print(f"e31 - e33 C13/C33: {e_lateral*100:.0f} uC/cm2")
print(f"C11 + C12 - 2 C13^2/C33: {(C11+C12-2*C13**2/C33)/1e9:.0f} GPa")
print(f"extra rise from lateral strain: {d_lat:.3f}")
print(f"total rise, free crystal: {d_free:.3f}")
print(f"same, share of clamped value: {100*d_free/eps_clamped:.1f} %")
print(f"free-crystal permittivity: {eps_clamped+d_free:.2f}")
for trial in (1.0, 1.3):
    share = 100 * trial**2 / (C33 * eps0 * eps_clamped)
    print(f"held-film share if e33 = {trial*100:.0f} uC/cm2: {share:.1f} %")
print(f"open-circuit C33: {C33_open/1e9:.1f} GPa")
print(f"coupling factor k^2: {coupling_squared:.4f}")
print(f"rise if open-circuit C33 is misused: {d_wrong_stiffness:.3f}")
print("FILM EXAMPLE")
print(f"thickness, voltage: {thickness*1e9:.0f} nm, {voltage:.0f} V")
print(f"field: {field/1e8:.2f} MV/cm; temperature: {temperature:.0f} K")
print(f"strain along c: {strain:.2e}")
print(f"thickness change: {strain*thickness*1e9:.4f} nm")
print(f"charge, clamped part: {charge_clamped*100:.5f} uC/cm2")
print(f"charge, strain part: {charge_strain*100:.5f} uC/cm2")
print("NEGLECTED EFFECTS")
print(f"assumed carrier density: {carriers/1e6:.1e} cm^-3")
print(f"mobile charge / electrode charge: {100*mobile_fraction:.2f} %")
print(f"density matching strain charge: {carriers_equal/1e6:.2e} cm^-3")
print(f"substrate: {substrate*1e6:.0f} um, biaxial modulus {biaxial/1e9:.0f} GPa")
print(f"permittivity from substrate strain: {d_substrate:.4f}")
print(f"pyroelectric constant: {pyro*100:.1e} uC/(cm2 K)")
print(f"heat capacity: {heat_capacity/1e6:.1f} J/(cm3 K)")
print(f"adiabatic temperature change: {temperature_change:.4f} K")
print(f"adiabatic permittivity change: {d_adiabatic:.5f}")
print(f"density: {density/1000:.1f} g/cm3; sound speed: {sound_speed/1000:.2f} km/s")
print(f"quarter-wave frequency of film: {quarter_wave/1e9:.2f} GHz")
print(f"gap, tunnelling mass: {gap_eV:.1f} eV, {mass:.2f} electron masses")
print(f"interband tunnelling length: {tunnel_length*1e9:.0f} nm")
print(f"tunnelling exponent (probability exp(-x)): x = {tunnel_exponent:.0f}")
print("every check passed")
```

It prints:

```
TEST CRYSTAL (permittivity contributions, no unit)
cell clamped: 1.3992
held laterally, relaxed: 3.4750
held laterally, clamped + formula: 3.4750
free, relaxed: 6.0871
free, clamped + formula: 6.0871
wave of 10 cells: 3.5294
wave of 1000 cells: 3.4750
ZNO INPUTS (rough)
e33, e31, e15: 120, -60, -50 uC/cm2
C11, C12, C13: 210, 120, 105 GPa
C33, C44: 210, 43 GPa
clamped permittivity: 8.8
ZNO RESULTS
4 pi for e in uC/cm2, C in GPa: 0.011294 GPa cm4/uC2
rise, wave along c or held film: 0.774
same, share of clamped value: 8.8 %
longitudinal permittivity: 9.57
e31 - e33 C13/C33: -120 uC/cm2
C11 + C12 - 2 C13^2/C33: 225 GPa
extra rise from lateral strain: 1.446
total rise, free crystal: 2.220
same, share of clamped value: 25.2 %
free-crystal permittivity: 11.02
held-film share if e33 = 100 uC/cm2: 6.1 %
held-film share if e33 = 130 uC/cm2: 10.3 %
open-circuit C33: 228.5 GPa
coupling factor k^2: 0.0809
rise if open-circuit C33 is misused: 0.712
FILM EXAMPLE
thickness, voltage: 1000 nm, 10 V
field: 0.10 MV/cm; temperature: 300 K
strain along c: 5.71e-05
thickness change: 0.0571 nm
charge, clamped part: 0.07792 uC/cm2
charge, strain part: 0.00686 uC/cm2
NEGLECTED EFFECTS
assumed carrier density: 1.0e+13 cm^-3
mobile charge / electrode charge: 0.19 %
density matching strain charge: 4.28e+14 cm^-3
substrate: 500 um, biaxial modulus 180 GPa
permittivity from substrate strain: 0.0145
pyroelectric constant: -1.0e-03 uC/(cm2 K)
heat capacity: 2.8 J/(cm3 K)
adiabatic temperature change: 0.0107 K
adiabatic permittivity change: -0.00121
density: 5.6 g/cm3; sound speed: 6.39 km/s
quarter-wave frequency of film: 1.60 GHz
gap, tunnelling mass: 3.4 eV, 0.24 electron masses
interband tunnelling length: 340 nm
tunnelling exponent (probability exp(-x)): x = 2098
every check passed
```
